# Conservative finite volumes for electromigration stress in a blocked interconnect line: a numerical check

```python
# Electromigration stress in a confined line with blocked ends.
# Result under test: d(sigma)/dt = d/dx [kappa(sigma) (d(sigma)/dx + G)] with zero
# end flux conserves the mean stress and ends on the straight line
# sigma = mean + G (L/2 - x), whatever the positive function kappa(sigma) is.
# A finite-volume scheme keeps both facts exactly for kappa = k0 exp(a sigma).
# x: from cathode to anode (um); sigma: tension positive (MPa); t: hours;
# G: wind force per atomic volume (MPa/um); a: activation volume / kT (1/MPa);
# k0: stress diffusivity at zero stress (um^2/h); h: cell width (um).
import numpy as np
from numpy.polynomial import legendre as leg
from scipy import constants as sc
from scipy.integrate import solve_ivp, simpson
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import j0, y0

# Rough typical inputs for a passivated Al(Cu) line. The model has one species and
# leaves out the delay of Al drift by copper, so its times don't predict the alloy's.
T = 473.0               # K
L = 40.0                # um
j_MA = 0.5              # MA/cm^2
Z = 4.0                 # magnitude of effective charge number
rho = 4.8               # microohm cm
omega_nm3 = 0.0166      # atomic volume, nm^3
B = 50.0e3              # effective modulus, MPa
Ea = 0.8                # eV
D_pref = 1.0e-4         # cm^2/s
s_init = 200.0          # MPa
target = 300.0          # MPa
width, thick = 1.0, 0.5  # um

kT = sc.k * T
omega = omega_nm3 * 1e-27
G = Z * sc.e * (rho * 1e-8) * (j_MA * 1e10) / omega * 1e-12
a = omega / kT * 1e6
D0 = D_pref * np.exp(-Ea * sc.e / kT)
k0 = D0 * 1e-4 * (B * 1e6) * omega / kT * 1e12 * 3600
k_init = k0 * np.exp(a * s_init)


def limited(rate, limit=60000):
    """Stop with an error if an integrator needs far too many evaluations."""
    calls = [0]

    def wrapped(t, y):
        calls[0] += 1
        assert calls[0] < limit, "integrator needs too many steps"
        return rate(t, y)
    return wrapped


def face_flux(s, a_, k_, h):
    mid = 0.5 * (s[1:] + s[:-1])
    drive = np.sinh(0.5 * a_ * (np.diff(s) + G * h))
    return k_ * G * np.exp(a_ * mid) * drive / np.sinh(0.5 * a_ * G * h)


def fv_rate(s, a_, k_, h):
    q = np.concatenate(([0.0], face_flux(s, a_, k_, h), [0.0]))
    return np.diff(q) / h


def euler_step(old, dt, h, max_iter=40):
    """One backward Euler step; Newton iteration on the cell stresses."""
    s = old.copy()
    p = a * G * h
    front = k0 * G * a / (2 * np.sinh(p / 2))
    for _ in range(max_iter):
        up = front * np.exp(a * s[1:] + p / 2) * dt / h
        down = front * np.exp(a * s[:-1] - p / 2) * dt / h
        band = np.zeros((3, s.size))
        band[1] = 1.0
        band[1, :-1] += down
        band[1, 1:] += up
        band[0, 1:] = -up
        band[2, :-1] = -down
        change = solve_banded((1, 1), band, old + dt * fv_rate(s, a, k0, h) - s)
        s = s + change
        if np.max(np.abs(change)) < 1e-9:
            return s
    assert max_iter == 1, "Newton iteration did not converge"
    return s


def march(start, times, h):
    profiles = [start]
    for dt in np.diff(times):
        profiles.append(euler_step(profiles[-1], dt, h))
    return np.array(profiles)


def centres(n):
    return (np.arange(n) + 0.5) * L / n


def fv_lines(n, t_end, a_, k_):
    """Finite volumes in space with a tight adaptive integrator in time."""
    r = solve_ivp(limited(lambda t, s: fv_rate(s, a_, k_, L / n)), (0, t_end),
                  np.full(n, s_init), method="LSODA", rtol=1e-9, atol=1e-8,
                  lband=1, uband=1)
    assert r.success
    return r.y[:, -1]


# Independent solver: Legendre-Galerkin form of the original equation
modes = 24
nodes, weights = leg.leggauss(48)
P = leg.legvander(nodes, modes - 1)
dP = np.array([leg.legval(nodes, leg.legder(row)) for row in np.eye(modes)]).T
norm = (2 * np.arange(modes) + 1) / L


def galerkin(kappa, dkappa, coeff, t_end):
    """kappa and its stress derivative are functions of the stress."""
    def rhs(t, c):
        q = kappa(P @ c) * (dP @ c * 2 / L + G)
        return -norm * (dP.T @ (weights * q))

    def jac(t, c):
        s = P @ c
        force = dP @ c * 2 / L + G
        dq = (dkappa(s) * force)[:, None] * P + kappa(s)[:, None] * dP * 2 / L
        return -norm[:, None] * (dP.T @ (weights[:, None] * dq))

    r = solve_ivp(limited(rhs), (0, t_end), coeff, method="Radau", rtol=1e-7,
                  atol=1e-6, jac=jac, dense_output=True)
    assert r.success
    return r.sol


def exponential_law(a_):
    return (lambda s: k0 * np.exp(a_ * s)), (lambda s: k0 * a_ * np.exp(a_ * s))


def at(c, x):
    return leg.legval(2 * np.asarray(x) / L - 1, c)


def steady(x, mean=s_init):
    return mean + G * (L / 2 - x)


# Slowest relaxation rate from the Bessel condition
b = a * G


def bessel_condition(root):
    z_left = 2 * root / (b * L) * np.exp(-b * L / 4)
    z_right = 2 * root / (b * L) * np.exp(b * L / 4)
    return j0(z_left) * y0(z_right) - j0(z_right) * y0(z_left)


root = brentq(bessel_condition, 0.7 * np.pi, 1.3 * np.pi)
rate_slow = k_init * root**2 / L**2
tau = 1 / rate_slow
tau_const = L**2 / (np.pi**2 * k_init)

# The reference run stops while the remaining deviation is above rounding noise
flat = np.zeros(modes)
flat[0] = s_init
t_ref_end = 14 * tau
ref = galerkin(*exponential_law(a), flat, t_ref_end)

# Face flux against direct integration of a constant-flux segment
q_given = 0.6 * k0 * np.exp(a * 250.0) * G
seg = solve_ivp(limited(lambda x, s: q_given / (k0 * np.exp(a * s)) - G),
                (0, 8.0), [250.0], rtol=1e-11, atol=1e-10)
q_formula = face_flux(np.array([250.0, seg.y[0, -1]]), a, k0, 8.0)[0]
assert abs(q_formula / q_given - 1) < 1e-7

# Second-order convergence in space
space_err = []
for n in (25, 50, 100):
    diff = fv_lines(n, 4.0, a, k0) - at(ref(4.0), centres(n))
    space_err.append(np.max(np.abs(diff)))
assert space_err[0] / space_err[1] > 3.3 and space_err[1] / space_err[2] > 3.3

# Constant-diffusivity limit against the cosine series
odd = np.arange(1, 4001, 2)


def series(x, t, kap):
    x = np.atleast_1d(x)[:, None]
    decay = np.exp(-(odd * np.pi / L)**2 * kap * t)
    terms = 4 * np.cos(odd * np.pi * x / L) * decay / (odd * np.pi)**2
    return s_init + G * L * (0.5 - x[:, 0] / L - terms.sum(axis=1))


lin = fv_lines(100, 4.0, 1e-9, k_init)
series_err = np.max(np.abs(lin - series(centres(100), 4.0, k_init)))
assert series_err < 0.05

# Main runs: backward Euler with n and 2n graded steps
N = 200
h = L / N
x = centres(N)
start = np.full(N, s_init)
n_t = 240
t1 = 36.0 * (np.arange(n_t + 1) / n_t)**2
t2 = 36.0 * (np.arange(2 * n_t + 1) / (2 * n_t))**2
run1 = march(start, t1, h)
run2 = march(start, t2, h)[::2]
best = 2 * run2 - run1
semi = fv_lines(N, 4.0, a, k0)
k4 = int(np.argmin(np.abs(t1 - 4.0)))
err1 = np.max(np.abs(run1[k4] - semi))
err2 = np.max(np.abs(run2[k4] - semi))
err_best = np.max(np.abs(best[k4] - semi))
assert 1.7 < err1 / err2 < 2.3 and err_best < 0.2 * err2

rows = []
worst = 0.0
for hour in (1.0, 4.0, 9.0, 36.0):
    k = int(np.argmin(np.abs(t1 - hour)))
    assert abs(t1[k] - hour) < 1e-9
    worst = max(worst, np.max(np.abs(best[k] - at(ref(hour), x))))
    left = best[k, 0] + G * h / 2
    right = best[k, -1] - G * h / 2
    middle = 0.5 * (best[k, N // 2 - 1] + best[k, N // 2])
    assert abs(left - at(ref(hour), 0.0)) < 0.1
    assert abs(right - at(ref(hour), L)) < 0.1
    rows.append((hour, left, middle, right))
assert worst < 0.1

# Time for the cathode end to reach the target stress
curve = CubicSpline(np.sqrt(t1[1:]), best[1:, 0] + G * h / 2)
t_hit = brentq(lambda r: curve(r) - target, 0.5, 5.9)**2
t_ref = brentq(lambda t: at(ref(t), 0.0) - target, 0.25, 35.0)
assert abs(t_hit - t_ref) < 0.02


def constant_time(kap):
    return brentq(lambda t: series(0.0, t, kap)[0] - target, 0.01, 100.0)


t_zero = constant_time(k0)
t_frozen = constant_time(k_init)

# Long run: conservation, falling energy, exact straight line
t_long = 30 * tau * (np.arange(301) / 300)**2
long = march(start, t_long, h)
drift = np.max(np.abs(long.mean(axis=1) - s_init))
line_err = np.max(np.abs(long[-1] - steady(x)))
energy = (0.5 * long**2 + G * x * long).mean(axis=1)
assert drift < 1e-8 and line_err < 1e-6
assert np.all(np.diff(energy) < 1e-7)

# One Newton iterate conserves atoms; ordered profiles stay ordered
rng = np.random.default_rng(3)
low = s_init + 50 * rng.random(N)
high = low + 20 * rng.random(N)
one = euler_step(low, 5.0, h, max_iter=1)
one_drift = abs(one.mean() - low.mean())
newton_gap = np.max(np.abs(one - euler_step(low, 5.0, h)))
assert one_drift < 1e-9 and newton_gap > 1e-4
assert np.all(euler_step(high, 5.0, h) > euler_step(low, 5.0, h))

# Another diffusivity law and an uneven start: same kind of final line.
# The tolerance covers the deviation still left after 16 relaxation times.
uneven = np.zeros(modes)
uneven[:4] = [150.0, 40.0, -30.0, 20.0]
other = galerkin(lambda s: k0 * (1 + (s / 200.0)**2),
                 lambda s: k0 * 2 * s / 200.0**2, uneven, 16 * tau)
other_err = np.max(np.abs(at(other(16 * tau), x) - steady(x, 150.0)))
assert other_err < 1e-3

# Late decay of the nonlinear solution against the Bessel rate
gap = [steady(0.0) - at(ref(m * tau), 0.0) for m in (6, 8)]
rate_seen = np.log(gap[0] / gap[1]) / (2 * tau)
assert abs(rate_seen / rate_slow - 1) < 2e-3

# Atoms carried past the middle: time integral of the flux
r = np.linspace(0, 1, 4001)
c_t = ref(t_ref_end * r**2)
s_mid = leg.legval(0.0, c_t)
slope_mid = leg.legval(0.0, leg.legder(c_t, axis=0)) * 2 / L
q_mid = k0 * np.exp(a * s_mid) * (slope_mid + G)
moved_int = simpson(q_mid * 2 * t_ref_end * r, x=r)
moved = G * L**2 / 8
assert abs(moved_int / moved - 1) < 1e-3
atoms = moved / B * width * thick / (omega_nm3 * 1e-9)

# Non-conservative expansion: straight line, wrong mean
m = 20
hm = L / m


def expanded(t, s):
    e = np.concatenate(([s[1] + 2 * hm * G], s, [s[-2] - 2 * hm * G]))
    d1 = (e[2:] - e[:-2]) / (2 * hm)
    d2 = (e[2:] - 2 * s + e[:-2]) / hm**2
    return k0 * np.exp(a * s) * (d2 + a * d1 * (d1 + G))


bad_run = solve_ivp(limited(expanded), (0, 15 * tau), np.full(m + 1, s_init),
                    method="LSODA", rtol=1e-9, atol=1e-8, lband=1, uband=1)
assert bad_run.success
bad = bad_run.y[:, -1]
bad_drift = (bad.sum() - 0.5 * (bad[0] + bad[-1])) / m - s_init
bad_slope_err = np.max(np.abs(np.diff(bad) / hm + G))
fv20 = march(np.full(m, s_init), t_long, hm)[-1]
fv20_drift = abs(fv20.mean() - s_init)
assert bad_slope_err < 1e-3 and abs(bad_drift) > 1e3 * fv20_drift

# Sizes of neglected effects
soft = galerkin(*exponential_law(0.7 * a), flat, 36.0)
t_soft = brentq(lambda t: at(soft(t), 0.0) - target, 0.25, 35.0)
heat = rho * 1e-8 * (j_MA * 1e10)**2
oxide_um, oxide_k = 1.0, 1.4
dT = heat * thick * 1e-6 * oxide_um * 1e-6 / oxide_k
dD = Ea * sc.e * dT / (kT * T)
y = G * L / (2 * B)
shift = B * np.log(np.sinh(y) / y)
xs = (nodes + 1) * L / 2
direct = B * np.log(0.5 * weights @ np.exp(-(steady(xs) - s_init) / B))
assert abs(shift - direct) < 1e-6
E_vac = 0.67
vac = np.exp(-E_vac * sc.e / kT + a * steady(0.0)) * B * a
gamma = 1.0
flaw = 2 * gamma / (steady(0.0) * 1e6) * 1e9

print(f"Rough inputs: T = {T:.0f} K, L = {L:.0f} um, j = {j_MA} MA/cm2")
print(f"|Z*| = {Z:.0f}, resistivity = {rho} microohm cm")
print(f"Atomic volume = {omega_nm3} nm3, modulus B = {B:.0f} MPa")
print(f"Activation energy = {Ea} eV, D prefactor = {D_pref:.1e} cm2/s")
print(f"Initial stress = {s_init:.0f} MPa, target = {target:.0f} MPa")
print(f"Line section = {width} um x {thick} um")
print(f"kT = {kT / sc.e:.5f} eV, D at zero stress = {D0:.3e} cm2/s")
print(f"G = {G:.4f} MPa/um, G L = {G * L:.2f} MPa")
print(f"j L = {j_MA * 1e6 * L * 1e-4:.0f} A/cm")
print(f"a = {a:.6f} 1/MPa, a G L = {a * G * L:.4f}")
print(f"kappa at zero stress = {k0:.3f} um2/h")
print(f"kappa at initial stress = {k_init:.3f} um2/h")
print(f"kappa ratio cathode/anode, steady = {np.exp(b * L):.3f}")
print(f"Cells = {N}, h = {h:.2f} um, a G h = {b * h:.5f}")
print(f"Time steps to 36 h: {n_t} and {2 * n_t}")
for hour, left, middle, right in rows:
    print(f"t = {hour:4.0f} h: cathode {left:.2f}, middle {middle:.2f}, "
          f"anode {right:.2f} MPa")
print(f"Steady ends: cathode {steady(0.0):.2f}, anode {steady(L):.2f} MPa")
print(f"Time to target, stress-dependent D = {t_hit:.3f} h")
print(f"Same, Galerkin solution = {t_ref:.3f} h")
print(f"Same, D fixed at zero stress = {t_zero:.3f} h")
print(f"Same, D fixed at initial stress = {t_frozen:.3f} h")
print(f"Bessel root sqrt(lambda L2/kappa) = {root:.5f}")
print(f"Slowest relaxation time = {tau:.3f} h")
print(f"Same with D fixed at initial stress = {tau_const:.3f} h")
print(f"Late decay rate, seen/Bessel = {rate_seen / rate_slow:.5f}")
print(f"Atoms moved past middle = {atoms:.3e}")
print(f"Equivalent metal thickness = {moved / B * 1e3:.2f} nm")
print(f"Flux integral / formula = {moved_int / moved:.6f}")
print(f"Long run = {30 * tau:.1f} h, mean drift = {drift:.1e} MPa")
print(f"Largest distance from exact line = {line_err:.1e} MPa")
print(f"Drift after one Newton iterate = {one_drift:.1e} MPa")
print(f"That iterate's distance from solution = {newton_gap:.1e} MPa")
print("Space error at 4 h, 25/50/100 cells = "
      + " / ".join(f"{e:.5f}" for e in space_err) + " MPa")
print(f"Time error at 4 h, {n_t} steps = {err1:.4f} MPa")
print(f"Time error at 4 h, {2 * n_t} steps = {err2:.4f} MPa")
print(f"Time error at 4 h, extrapolated = {err_best:.5f} MPa")
print(f"Largest gap to Galerkin, table times = {worst:.4f} MPa")
print(f"Constant-D gap to cosine series = {series_err:.4f} MPa")
print(f"Other D law: distance from its line = {other_err:.1e} MPa")
print(f"Non-conservative form, {m} intervals: drift = {bad_drift:.4f} MPa")
print(f"Its largest slope error = {bad_slope_err:.1e} MPa/um")
print(f"Finite volumes, {m} cells: drift = {fv20_drift:.1e} MPa")
print(f"Neglected: time to target if V* = 0.7 Omega: {t_soft:.3f} h")
print(f"Oxide below: {oxide_um} um, {oxide_k} W/(m K)")
print(f"Neglected: Joule heating {dT:.3f} K, D up by {100 * dD:.2f} %")
print(f"Neglected: second-order storage shifts mean {shift:.3f} MPa")
print(f"Neglected: sigma/B at cathode = {100 * steady(0.0) / B:.2f} %")
print(f"Neglected: vacancy/lattice storage = {vac:.1e} (Ef = {E_vac} eV)")
print(f"Void limit: flaw radius {flaw:.2f} nm (surface {gamma} J/m2)")
print("verified")
```

Output:

```
Rough inputs: T = 473 K, L = 40 um, j = 0.5 MA/cm2
|Z*| = 4, resistivity = 4.8 microohm cm
Atomic volume = 0.0166 nm3, modulus B = 50000 MPa
Activation energy = 0.8 eV, D prefactor = 1.0e-04 cm2/s
Initial stress = 200 MPa, target = 300 MPa
Line section = 1.0 um x 0.5 um
kT = 0.04076 eV, D at zero stress = 2.993e-13 cm2/s
G = 9.2656 MPa/um, G L = 370.62 MPa
j L = 2000 A/cm
a = 0.002542 1/MPa, a G L = 0.9421
kappa at zero stress = 13.693 um2/h
kappa at initial stress = 22.766 um2/h
kappa ratio cathode/anode, steady = 2.565
Cells = 200, h = 0.20 um, a G h = 0.00471
Time steps to 36 h: 240 and 480
t =    1 h: cathode 250.45, middle 199.98, anode 150.68 MPa
t =    4 h: cathode 301.65, middle 198.52, anode 102.65 MPa
t =    9 h: cathode 345.32, middle 197.54, anode 60.24 MPa
t =   36 h: cathode 384.38, middle 199.89, anode 15.86 MPa
Steady ends: cathode 385.31, anode 14.69 MPa
Time to target, stress-dependent D = 3.870 h
Same, Galerkin solution = 3.870 h
Same, D fixed at zero stress = 6.712 h
Same, D fixed at initial stress = 4.037 h
Bessel root sqrt(lambda L2/kappa) = 3.10411
Slowest relaxation time = 7.294 h
Same with D fixed at initial stress = 7.121 h
Late decay rate, seen/Bessel = 1.00023
Atoms moved past middle = 1.116e+09
Equivalent metal thickness = 37.06 nm
Flux integral / formula = 0.999999
Long run = 218.8 h, mean drift = 2.8e-14 MPa
Largest distance from exact line = 9.4e-11 MPa
Drift after one Newton iterate = 1.4e-12 MPa
That iterate's distance from solution = 1.4e+01 MPa
Space error at 4 h, 25/50/100 cells = 0.03453 / 0.00899 / 0.00229 MPa
Time error at 4 h, 240 steps = 0.2523 MPa
Time error at 4 h, 480 steps = 0.1263 MPa
Time error at 4 h, extrapolated = 0.00084 MPa
Largest gap to Galerkin, table times = 0.0026 MPa
Constant-D gap to cosine series = 0.0008 MPa
Other D law: distance from its line = 7.8e-05 MPa
Non-conservative form, 20 intervals: drift = 0.1068 MPa
Its largest slope error = 3.8e-06 MPa/um
Finite volumes, 20 cells: drift = 5.7e-14 MPa
Neglected: time to target if V* = 0.7 Omega: 4.563 h
Oxide below: 1.0 um, 1.4 W/(m K)
Neglected: Joule heating 0.429 K, D up by 1.78 %
Neglected: second-order storage shifts mean 0.114 MPa
Neglected: sigma/B at cathode = 0.77 %
Neglected: vacancy/lattice storage = 2.5e-05 (Ef = 0.67 eV)
Void limit: flaw radius 5.19 nm (surface 1.0 J/m2)
verified
```
